**High-energy law of the hydrogenic nl photoionisation cross section**

For a non-relativistic one-electron ion of charge Z in the dipole approximation (Hartree units), σ_nl(ω) = C_nl ω^(−l−7/2) [1 − πη + O(η²)] with C_nl = (8πα/3) Z² a² G_l 2^(−l−1/2), G_0 = 1 and G_l = (2l+1) 4^(l−1) l!(l−1)!. Here ω is the photon energy, k the photoelectron momentum, η = Z/k, a = lim R_nl/r^l, and L = l ± 1 is the final angular momentum. The program asserts that the length, velocity and acceleration radial elements agree when the continuum is integrated numerically and normalised by its WKB amplitude, that they match the closed form, and that the Thomas-Reiche-Kuhn sum equals one for 1s and 2p. It asserts the Abel integrals 2^l l! and 2^(l−1)(l−1)! by quadrature, the exact degree and leading coefficient of the rational part of the length element for n ≤ 4 and Z = 1, 3, the coefficient −π and the local slope −(l+7/2) + πη/2. It also asserts that free final waves give the right leading term in the acceleration form, that in the velocity form they overestimate σ by 4l/(2l+1) for 2p and 3d, and that a Gaussian cutoff at r = 10/k changes the 2p acceleration elements by less than 6 %. For hydrogen 2p at 200 hartree the output gives σ = 1.0227e-13 a0², which is 0.8565 of the power law, and the ratio reaches 0.9 only at 436 hartree. A table lists C_nl, cross sections, ratios and slopes for 1s, 2s, 2p, 3p and 3d at 2, 20 and 200 hartree.

## Program and output

```python
# Result under test (Hartree units, hydrogenic ion of charge Z, dipole approximation):
#   sigma_nl(w) = C_nl w^(-l-7/2) [1 - pi*eta + O(eta^2)],
#   C_nl = (8 pi alpha/3) Z^2 a^2 G_l 2^(-l-1/2), G_0 = 1, G_l = (2l+1) 4^(l-1) l! (l-1)!
# w photon energy, k photoelectron momentum, w = (k^2+kappa^2)/2, kappa = Z/n, eta = Z/k,
# a = lim R_nl/r^l, L = l+-1 final angular momentum, u = r R radial functions.
# Elements: length R_L = <u_EL|r|u_nl>, velocity V_L, acceleration A_L = Z<u_EL|r^-2|u_nl>,
# w^2 R_L = -w V_L = A_L -> Z a sqrt(2k/pi) k^(-l-1) I_L, I_L = Abel integral of x^l j_L(x).
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from functools import lru_cache
from math import factorial as fac, pi, sqrt
from numpy.polynomial import Polynomial as NP
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import spherical_jn as jn
from scipy.constants import physical_constants as pc, alpha

mp.mp.dps = 40
EV = pc['Hartree energy in eV'][0]
BARN = pc['Bohr radius'][0]**2/1e-28
rat = lambda f: sp.Rational(f.numerator, f.denominator)
channels = lambda l: [l+1] if l == 0 else [l+1, l-1]
weight = lambda l, L: Fr(max(l, L), 2*l+1)
I_formula = lambda l, L: 2**l*fac(l) if L > l else 2**(l-1)*fac(l-1)
G_formula = lambda l: 1 if l == 0 else (2*l+1)*4**(l-1)*fac(l)*fac(l-1)

def beta(n, l, Z):
    b = [Fr(1)]
    for j in range(n-l-1):
        b.append(b[-1]*(j-(n-l-1))*Fr(2*Z, n)/((2*l+2+j)*(j+1)))
    return b
def a2(n, l, Z):
    return Fr(2*Z, n)**(2*l+3)*fac(n+l)/(2*n*fac(n-l-1)*fac(2*l+1)**2)
def C_law(n, l, Z):
    return 8*mp.pi*alpha/3*Z**2*mp.mpf(a2(n, l, Z).numerator)/a2(n, l, Z).denominator \
        * G_formula(l)*mp.mpf(2)**(-l-0.5)
def A_law(n, l, L, Z, k):
    return Z*sqrt(a2(n, l, Z))*sqrt(2*k/pi)*k**(-l-1)*I_formula(l, L)

# exact length element: R_L = sqrt(2/(pi k)) C_L k^(L+1) a (2L+1)! exp(-2 eta theta) N(k^2)/D^M
ks, K, rs = sp.symbols('ks K rs', positive=True)
@lru_cache(None)
def rational_part(n, l, L, Z):
    b, m, p0 = beta(n, l, Z), L+1, l+2-L
    pmax = p0+len(b)-1
    D, kp = sp.Poly(ks**2+K, ks, K, domain='QQ'), sp.Poly(ks, ks, K, domain='QQ')
    P = [sp.Poly(1, ks, K, domain='QQ')]
    for p in range(pmax):
        P.append(P[p]*kp*(2*(m+p)) - P[p]*(2*Z) - P[p].diff(ks)*D)
    at = lambda q: sp.Poly(q.as_expr().subs(ks, sp.Rational(Z, n)), K, domain='QQ')
    N = sp.Poly(0, K, domain='QQ')
    for j, bj in enumerate(b):
        N = N + at(P[p0+j])*at(D)**(pmax-p0-j)*sp.Poly(rat(bj), K, domain='QQ')
    return N, m+pmax, [mp.mpf(int(c.p))/int(c.q) for c in N.all_coeffs()]
def coulomb_C(L, eta):
    c = 2*mp.pi*eta/(-mp.expm1(-2*mp.pi*eta))*4**L/fac(2*L+1)**2
    for s in range(1, L+1):
        c *= s*s+eta*eta
    return mp.sqrt(c)
def R_exact(n, l, L, Z, k):
    k = mp.mpf(k); kap = mp.mpf(Z)/n; eta = Z/k
    _, M, co = rational_part(n, l, L, Z)
    a = mp.sqrt(mp.mpf(a2(n, l, Z).numerator)/a2(n, l, Z).denominator)
    return mp.sqrt(2/(mp.pi*k))*coulomb_C(L, eta)*k**(L+1)*a*fac(2*L+1) \
        * mp.exp(-2*eta*mp.atan(k/kap))*mp.polyval(co, k*k)/(k*k+kap*kap)**M
def dfdE(n, l, Z, k):
    w = (mp.mpf(k)**2+(mp.mpf(Z)/n)**2)/2
    return 2*w/3*sum(mp.mpf(max(l, L))/(2*l+1)*R_exact(n, l, L, Z, k)**2 for L in channels(l))
k_of = lambda n, Z, w: mp.sqrt(2*mp.mpf(w)-(mp.mpf(Z)/n)**2)
sigma = lambda n, l, Z, w: 2*mp.pi**2*alpha*dfdE(n, l, Z, k_of(n, Z, w))
ratio = lambda n, l, Z, w: sigma(n, l, Z, w)/(C_law(n, l, Z)*mp.mpf(w)**(-l-mp.mpf(3.5)))
def slope(n, l, Z, w):
    h = mp.mpf('1e-6')
    return mp.log(sigma(n, l, Z, w*mp.exp(h))/sigma(n, l, Z, w*mp.exp(-h)))/(2*h)

def horner(c, r):
    s = 0.0
    for x in c:
        s = s*r+x
    return s
def bound(n, l, L, Z):
    kap = Z/n
    over_r = NP([0.0]*l+[sqrt(a2(n, l, Z))*float(x) for x in beta(n, l, Z)])
    p = over_r*NP([0.0, 1.0])
    q = p.deriv()-kap*p+(-(l+1) if L > l else l)*over_r
    cu, cw = list(p.coef[::-1]), list(q.coef[::-1])
    def f(r):
        e = np.exp(-kap*r)
        return e*horner(cu, r), e*horner(cw, r)
    return f
gx, gw = np.polynomial.legendre.leggauss(12)
def grid(X, h):
    e = np.linspace(0, X, int(np.ceil(X/h))+1); d = (e[1]-e[0])/2
    return (e[:-1, None]+d*(gx+1)).ravel(), np.tile(d*gw, len(e)-1)

def integrate_continuum(n, l, L, Z, k, rmax):
    """Radial equation integrated outward, energy-normalised by its WKB amplitude."""
    f, rc, r0 = bound(n, l, L, Z), 10/k, 0.5/max(k, Z)
    c = [1.0, -Z/(L+1)]
    for j in range(2, 30):
        c.append(-(2*Z*c[-1]+k*k*c[-2])/(j*(j+2*L+1)))
    ser = NP([0.0]*(L+1)+c)*k**(L+1)
    def dens(r, u):
        ub, wb = f(r); acc = Z*u*ub/r**2
        return [u*r*ub, u*wb, acc, acc*np.exp(-(r/rc)**2)]
    x, wt = grid(r0, r0/2)
    y0 = [ser(r0), ser.deriv()(r0)]+[float(wt@d) for d in dens(x, ser(x))]
    rhs = lambda r, y: [y[1], (L*(L+1)/r**2-2*Z/r-k*k)*y[0]]+dens(r, y[0])
    y = solve_ivp(rhs, (r0, rmax), y0, method='DOP853', rtol=1e-11, atol=1e-13).y[:, -1]
    q = sqrt(k*k+2*Z/rmax-L*(L+1)/rmax**2); dq = (-Z/rmax**2+L*(L+1)/rmax**3)/q
    norm = sqrt(2/pi/(q*y[0]**2+(y[1]+y[0]*dq/(2*q))**2/q))
    return norm, norm*y[2:]

# bound states, normalisation coefficient, exact large-k behaviour of the length element
for Z in (1, 3):
    for n in range(1, 5):
        for l in range(n):
            b, kap = beta(n, l, Z), Fr(Z, n)
            u = sum(rat(x)*rs**(l+1+j) for j, x in enumerate(b))*sp.exp(-rat(kap)*rs)
            res = -sp.diff(u, rs, 2)/2+(l*(l+1)/(2*rs**2)-Z/rs+rat(kap)**2/2)*u
            assert sp.simplify(sp.expand(res*sp.exp(rat(kap)*rs))) == 0
            nrm = sum(x*y*fac(2*l+2+i+j)/(2*kap)**(2*l+3+i+j)
                      for i, x in enumerate(b) for j, y in enumerate(b))
            assert nrm*a2(n, l, Z) == 1
            for L in channels(l):
                N, M, _ = rational_part(n, l, L, Z)
                assert 2*(N.degree()-M) == -(l+L+5)
                assert N.LC() == sp.Rational(4*Z*I_formula(l, L), 2**L*fac(L))
            eta = mp.mpf('1e-5'); w = ((Z/eta)**2+(mp.mpf(Z)/n)**2)/2
            assert abs((ratio(n, l, Z, w)-1)/eta+mp.pi) < 1e-3
            assert abs(slope(n, l, Z, w)+l+3.5-mp.pi*eta/2) < 1e-7

# Abel integrals: quadrature with exp(-eps x), polynomial extrapolation to eps = 0
def abel(mu, nu):
    eps = 0.11+0.09*np.cos(pi*(np.arange(8)+0.5)/8); val = []
    for e in eps:
        x, wt = grid(50/e, 1.5)
        val.append(wt@(x**mu*jn(nu, x)*np.exp(-e*x)))
    return NP.fit(eps, val, 7)(0.0)
print("l : Abel x^l j_(l+1), x^l j_(l-1), x^(l+1) j_l, G_l from them (pure numbers)")
for l in range(4):
    I = {L: abel(l, L) for L in channels(l)}; J = abel(l+1, l)
    G = sum(float(weight(l, L))*I[L]**2 for L in I)
    for L in I:
        assert abs(I[L]/I_formula(l, L)-1) < 1e-5
    assert abs(J/(2**l*fac(l))-1) < 1e-5 and abs(G/G_formula(l)-1) < 3e-5
    print(f"{l} : {I[l+1]:.4f} {I.get(l-1, float('nan')):.4f} {J:.4f} {G:.3f}")

# three forms, Coulomb normalisation and closed form against direct integration
worst = 0.0
for n, l, Z, k in [(1, 0, 1, 1.0), (2, 1, 1, 1.5), (3, 2, 1, 1.0), (3, 1, 2, 2.0)]:
    w = (k*k+(Z/n)**2)/2
    for L in channels(l):
        norm, (R, V, A, _) = integrate_continuum(n, l, L, Z, k, 150.0)
        assert abs(w*w*R/A-1) < 1e-6 and abs(-w*V/A-1) < 1e-6
        assert abs(norm/(sqrt(2/(pi*k))*coulomb_C(L, mp.mpf(Z)/k))-1) < 2e-6
        assert abs(R/R_exact(n, l, L, Z, k)-1) < 2e-6
        worst = max(worst, abs(w*w*R/A-1), abs(w*V/A+1))
print(f"largest relative mismatch of length, velocity, acceleration forms: {worst:.1e}")

# Thomas-Reiche-Kuhn sum: exact discrete terms to n'=40, threshold tail, continuum quadrature
for n, l in [(1, 0), (2, 1)]:
    disc = 0.0
    for L in channels(l):
        for m in range(L+1, 41):
            lam = Fr(1, n)+Fr(1, m)
            S = sum(x*y*fac(l+L+3+i+j)/lam**(l+L+4+i+j) for i, x in enumerate(beta(n, l, 1))
                    for j, y in enumerate(beta(m, L, 1)))
            disc += float(Fr(2, 3)*(Fr(1, 2*n*n)-Fr(1, 2*m*m))*weight(l, L)
                          * a2(n, l, 1)*a2(m, L, 1)*S*S)
    disc += float(dfdE(n, l, 1, 1e-6))/(2*40.5**2)
    cont = sum(quad(lambda k: float(k*dfdE(n, l, 1, k)), lo, hi, epsabs=1e-10)[0]
               for lo, hi in [(0, 1), (1, 10), (10, np.inf)])
    assert abs(disc+cont-1) < 2e-5
    print(f"sum rule n={n} l={l}: discrete {disc:.5f} continuum {cont:.5f} total {disc+cont:.5f}")

# plane-wave final states: acceleration has the right leading term, velocity fails for L = l-1
k = 30.0; x, wt = grid(150.0, 0.06)
for n, l in [(2, 1), (3, 2)]:
    w = (k*k+1/n**2)/2; G = 0.0
    for L in channels(l):
        ub, wb = bound(n, l, L, 1)(x); free = sqrt(2*k/pi)*x*jn(L, k*x)
        acc, vel = wt@(free*ub/x**2), abs(w*(wt@(free*wb)))
        law = A_law(n, l, L, 1, k)
        assert abs(acc/law-1) < 2/k
        assert abs(vel/law/(1 if L > l else 2*l)-1) < 2e-3
        G += float(weight(l, L))*(vel/law*I_formula(l, L))**2
        print(f"plane wave k=30 n={n} l={l} L={L}: accel/law {acc/law:.4f} veloc/law {vel/law:.4f}")
    assert abs(G/G_formula(l)/(4*l/(2*l+1))-1) < 4e-3
    print(f"  plane-wave velocity cross section / law = {G/G_formula(l):.4f}")

# worked example
print(f"alpha = {alpha:.9f}, hartree = {EV:.5f} eV, a0^2 = {BARN:.5e} barn")
n, l, Z, w = 2, 1, 1, 200.0
k = float(k_of(n, Z, w)); eta = Z/k
print(f"H 2p: w = {w:.1f} hartree = {w*EV:.1f} eV, threshold = {Z*Z/(2*n*n):.4f} hartree")
print(f"k = {k:.5f} 1/a0, eta = {eta:.6f}, w/(c k) = {w*alpha/k:.4f}")
print(f"a^2 = {float(a2(n, l, Z)):.6f} a0^-5, a = {sqrt(a2(n, l, Z)):.6f} a0^-5/2")
part = {}
for L in channels(l):
    _, (R, V, A, Acut) = integrate_continuum(n, l, L, Z, k, 70.0)
    Aex = float(w*w*R_exact(n, l, L, Z, k))
    assert abs(A/Aex-1) < 1e-5 and abs(Acut/A-1) < 0.06
    part[L] = 4*pi**2*alpha/(3*w**3)*float(weight(l, L))*A*A
    print(f"L={L}: A law {A_law(n, l, L, Z, k):.5e} integrated {A:.5e} exact {Aex:.5e} a.u.")
    print(f"L={L}: share with cutoff {Acut/A:.4f}, partial sigma {part[L]:.5e} a0^2")
ub = bound(n, l, 2, Z)
print(f"cutoff radius 10/k = {10/k:.4f} a0, 2p probability inside = "
      f"{quad(lambda r: ub(r)[0]**2, 0, 10/k)[0]:.2e}")
sg, law = float(sigma(n, l, Z, w)), float(C_law(n, l, Z))*w**(-l-3.5)
assert abs(sum(part.values())/sg-1) < 2e-5
print(f"channel ratio d/s = {part[2]/part[0]:.4f}, limit = {4*l*(l+1)}")
print(f"sigma exact = {sg:.5e} a0^2 = {sg*BARN:.5e} barn")
print(f"sigma law   = {law:.5e} a0^2 = {law*BARN:.5e} barn")
print(f"ratio {sg/law:.5f}, 1-pi*eta {1-pi*eta:.5f}, exp(-pi*eta) {np.exp(-pi*eta):.5f}")
print(f"local slope {float(slope(n, l, Z, w)):.5f}, predicted {-l-3.5+pi*eta/2:.5f}")
w90 = brentq(lambda t: float(ratio(2, 1, 1, t))-0.9, 50, 5000); k90 = float(k_of(2, 1, w90))
print(f"2p ratio 0.9 at w = {w90:.1f} hartree = {w90*EV:.0f} eV, w/(c k) = {w90*alpha/k90:.3f}")
print(f"sigma3p/sigma2p at w=200: {float(sigma(3, 1, 1, w))/sg:.5f}, "
      f"a^2 ratio {float(a2(3, 1, 1)/a2(2, 1, 1)):.5f}")
assert abs(float(sigma(3, 1, 1, w))/sg/float(a2(3, 1, 1)/a2(2, 1, 1))-1) < 0.01
assert abs(ratio(1, 0, 1, 1e12)*C_law(1, 0, 1)/(16*sqrt(2)*pi*alpha/3)-1) < 1e-5
print("H state: a^2 (a0^-(2l+3)), C (a0^2 hartree^(l+7/2)); w (hartree), sigma (a0^2), ratio, slope")
for name, n, l in [('1s', 1, 0), ('2s', 2, 0), ('2p', 2, 1), ('3p', 3, 1), ('3d', 3, 2)]:
    print(f"{name}: a^2 = {float(a2(n, l, 1)):.5e}, C = {float(C_law(n, l, 1)):.5e}")
    for w in (2, 20, 200):
        print(f"  w={w}: {float(sigma(n, l, 1, w)):.4e} {float(ratio(n, l, 1, w)):.4f} "
              f"{float(slope(n, l, 1, w)):.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
l : Abel x^l j_(l+1), x^l j_(l-1), x^(l+1) j_l, G_l from them (pure numbers)
0 : 1.0000 nan 1.0000 1.000
1 : 2.0000 1.0000 2.0000 3.000
2 : 8.0000 2.0000 8.0000 40.000
3 : 48.0000 8.0000 48.0000 1344.000
largest relative mismatch of length, velocity, acceleration forms: 5.2e-12
sum rule n=1 l=0: discrete 0.56500 continuum 0.43500 total 1.00000
sum rule n=2 l=1: discrete 0.80925 continuum 0.19075 total 1.00000
plane wave k=30 n=2 l=1 L=2: accel/law 0.9613 veloc/law 0.9994
plane wave k=30 n=2 l=1 L=0: accel/law 0.9997 veloc/law 1.9989
  plane-wave velocity cross section / law = 1.3319
plane wave k=30 n=3 l=2 L=3: accel/law 0.9676 veloc/law 0.9996
plane wave k=30 n=3 l=2 L=1: accel/law 0.9998 veloc/law 3.9985
  plane-wave velocity cross section / law = 1.5988
alpha = 0.007297353, hartree = 27.21139 eV, a0^2 = 2.80029e+07 barn
H 2p: w = 200.0 hartree = 5442.3 eV, threshold = 0.1250 hartree
k = 19.99375 1/a0, eta = 0.050016, w/(c k) = 0.0730
a^2 = 0.041667 a0^-5, a = 0.204124 a0^-5/2
L=2: A law 3.64354e-03 integrated 3.37079e-03 exact 3.37079e-03 a.u.
L=2: share with cutoff 0.9587, partial sigma 9.09255e-14 a0^2
L=0: A law 1.82177e-03 integrated 1.68382e-03 exact 1.68382e-03 a.u.
L=0: share with cutoff 1.0213, partial sigma 1.13444e-14 a0^2
cutoff radius 10/k = 0.5002 a0, 2p probability inside = 1.72e-04
channel ratio d/s = 8.0150, limit = 8
sigma exact = 1.02270e-13 a0^2 = 2.86385e-06 barn
sigma law   = 1.19403e-13 a0^2 = 3.34361e-06 barn
ratio 0.85651, 1-pi*eta 0.84287, exp(-pi*eta) 0.85459
local slope -4.42363, predicted -4.42144
2p ratio 0.9 at w = 436.1 hartree = 11867 eV, w/(c k) = 0.108
sigma3p/sigma2p at w=200: 0.35091, a^2 ratio 0.35117
H state: a^2 (a0^-(2l+3)), C (a0^2 hartree^(l+7/2)); w (hartree), sigma (a0^2), ratio, slope
1s: a^2 = 4.00000e+00, C = 1.72914e-01
  w=2: 4.3932e-03 0.2874 -2.9884
  w=20: 3.0638e-06 0.6339 -3.2901
  w=200: 1.3120e-09 0.8584 -3.4258
2s: a^2 = 5.00000e-01, C = 2.16142e-02
  w=2: 4.8723e-04 0.2550 -2.9023
  w=20: 3.7620e-07 0.6227 -3.2740
  w=200: 1.6367e-10 0.8567 -3.4238
2p: a^2 = 4.16667e-02, C = 2.70177e-03
  w=2: 2.9918e-05 0.2506 -3.8872
  w=20: 2.3464e-09 0.6214 -4.2720
  w=200: 1.0227e-13 0.8565 -4.4236
3p: a^2 = 1.46319e-02, C = 9.48771e-04
  w=2: 9.9536e-06 0.2374 -3.8413
  w=20: 8.1846e-10 0.6173 -4.2656
  w=200: 3.5888e-14 0.8559 -4.4229
3d: a^2 = 8.12884e-05, C = 3.51397e-05
  w=2: 1.8654e-07 0.2402 -4.8509
  w=20: 1.5179e-12 0.6182 -5.2670
  w=200: 6.6468e-18 0.8560 -5.4231
ALL CHECKS PASSED
```
